# Neck growth between circular islands by edge diffusion: a capillary estimate

## Result

Two circular islands of equal radius $R$, one atomic layer high, touch at a point. Atoms move along the island edges and nowhere else. While the half-width $a$ of the neck is small compared with $R$, a balance between capillary flux and neck filling gives

$$
t=\frac{a^7}{56BR^3}\left[1+c\,\frac aR+O\!\left(\frac{a^2}{R^2}\right)\right],
\qquad c=\frac72-\frac{7\pi}{16}\approx2.13 ,
$$

or, solved for the neck,

$$
a=a_0\left[1-\left(\frac12-\frac{\pi}{16}\right)\frac{a_0}{R}+\dots\right],
\qquad a_0=(56BR^3t)^{1/7}.
$$

Here $B$ is the edge-diffusion coefficient, with unit length$^4$/time. Within this estimate the initial law is $a\propto t^{1/7}$.

This is an estimate. It assumes that the neck is a circular fillet fitted into the undisturbed gap, and that the edge curvature changes over a length equal to the fillet radius. The bracket is the first correction within these assumptions; it does not measure the error of the assumptions themselves, which turns out to be much larger.

## The edge equation

Let the edge have an isotropic energy $\beta$ per unit length, which then equals its stiffness. Adding an area $\delta A$ to a convex edge of radius $r$ lengthens the edge by $\delta A/r$. An atom occupies the area $\Omega$, so its chemical potential there is $\Omega\beta/r$. Count the curvature $\kappa$ positive where the island edge is concave, as it is at the neck. Then

$$
\mu=-\Omega\beta\kappa .
$$

With $c_e$ mobile atoms per unit edge length and diffusivity $D_e$, the atom current along the arc length $s$ is, for small $|\mu|/k_BT$,

$$
j=-\frac{D_ec_e}{k_BT}\frac{\partial\mu}{\partial s}
=\frac{D_ec_e\Omega\beta}{k_BT}\frac{\partial\kappa}{\partial s}.
$$

Atoms flow towards larger $\kappa$, that is, into the neck. Where the current converges the edge advances, so its outward velocity is

$$
V=-\Omega\frac{\partial j}{\partial s}=-B\frac{\partial^2\kappa}{\partial s^2},
\qquad B=\frac{D_ec_e\Omega^2\beta}{k_BT}.
$$

The current of area along the edge is $\Omega j=B\,\partial\kappa/\partial s$.

## Geometry of the neck

Put the contact point at the origin and the island centres at $(\pm R,0)$. The neck has two ends, at $(0,\pm a)$; consider the upper one. A fillet of radius $\rho$ has its centre at $(0,a+\rho)$. It touches an island from outside if the distance between centres is $R+\rho$:

$$
R^2+(a+\rho)^2=(R+\rho)^2 .
$$

Cancelling $R^2$ and $\rho^2$ leaves $a^2+2a\rho=2R\rho$, hence

$$
\rho=\frac{a^2}{2(R-a)}=\frac{a^2}{2R}\left(1+\frac aR+\dots\right).
$$

The area $A$ filled at this end lies between the two islands and below the fillet. Its right half is what remains of the triangle with corners $(0,0)$, $(R,0)$ and $(0,a+\rho)$ after two circular sectors are removed. Set $R=1$ for the moment and write $H=a+\rho$. The triangle has area $H/2$. The island sector has angle $\arctan H$ and area $\tfrac12\arctan H$. The fillet sector has angle $\pi/2-\arctan H$ and area $\tfrac12\rho^2(\pi/2-\arctan H)$. Doubling for the two sides,

$$
A=H-\arctan H-\rho^2\left(\frac{\pi}{2}-\arctan H\right).
$$

For small $a$, $H-\arctan H=H^3/3+O(H^5)$. Since $H=a+a^2/2+\dots$, we have $H^3=a^3+\tfrac32a^4+\dots$. Also $\rho^2=a^4/4+\dots$. Thus

$$
A=\frac{a^3}{3}+\left(\frac12-\frac{\pi}{8}\right)a^4+O(a^5).
$$

The leading term is the area between the circles up to height $a$, where the gap width is $a^2/R$. At $a=0.01R$ the formula gives $A/(a^3/3R)=1.0032$, and direct quadrature of the region gives the same value.

## The balance at leading order

Between the neck tip and the island edge beyond the fillet, the curvature falls from $1/\rho$ to $-1/R$. The change is $1/\rho+1/R=(1/\rho)(1+\rho/R)$. Because $\rho/R$ is of order $a^2/R^2$, the second term affects neither the leading law nor its first correction.

The closing assumption is that this change occurs over an edge length $\rho$. Each side then delivers the area $B/\rho^2$ per unit time, and the two sides deliver $2B/\rho^2$. Equating supply and filling gives

$$
\frac{dA}{dt}=\frac{2B}{\rho^2}.
$$

At leading order $dA/da=a^2/R$ and $\rho=a^2/(2R)$, so

$$
\frac{a^2}{R}\frac{da}{dt}=\frac{8BR^2}{a^4}
\quad\Longrightarrow\quad
a^6\frac{da}{dt}=8BR^3 .
$$

Integration from $a=0$ at $t=0$ gives $a^7/7=8BR^3t$, which is $a^7=56BR^3t$.

The high power has a simple origin. The neck speed is $8BR^3/a^6=B/\rho^3$, and $\rho$ itself grows as $a^2$. A wider neck is blunter, so its capillary drive is weaker, and it also has a wider gap to fill.

## The first correction

With $R=1$ again, differentiate the area and square the fillet radius:

$$
\frac{dA}{da}=a^2\left[1+\left(2-\frac{\pi}{2}\right)a+\dots\right],
\qquad
\rho^2=\frac{a^4}{4}\left[1+2a+\dots\right].
$$

The balance gives $B\,dt=\tfrac12\rho^2\,dA$. Multiplying the two series,

$$
B\,dt=\frac{a^6}{8}\left[1+\left(4-\frac{\pi}{2}\right)a+\dots\right]da .
$$

Now integrate:

$$
Bt=\frac{a^7}{56}+\left(4-\frac{\pi}{2}\right)\frac{a^8}{64}+\dots
=\frac{a^7}{56}\left[1+\frac78\left(4-\frac{\pi}{2}\right)a+\dots\right].
$$

This is the stated $c$. To invert, write $a_0^7=a^7(1+ca/R)$. Then $a=a_0(1+ca/R)^{-1/7}\approx a_0(1-ca_0/7R)$, and $c/7=1/2-\pi/16\approx0.30$.

The local exponent follows from $\ln t=7\ln a+\ln(1+ca/R)+\text{const}$:

$$
\frac{d\ln a}{d\ln t}=\frac17\left(1-\frac c7\frac aR+\dots\right).
$$

The finite neck thus lowers the exponent. Integrating the balance numerically with the complete fillet geometry gives a mean exponent of 0.1426 between $a=0.002R$ and $0.01R$, close to $1/7=0.1429$. Between $0.1R$ and $0.2R$ it gives 0.136. The first-order formula for $t$ gives 0.138 over the latter interval, so higher terms are already visible there.

The numerical coefficients depend on the closure. If the curvature change is spread over the actual fillet arc, $\rho(\pi/2-\arctan H)$, instead of over $\rho$, the same integration gives $56\to112/\pi\approx36$ and $c\to\tfrac78(4-\pi/2-2/\pi)\approx1.6$. The power seven remains, because the edge length still scales as $\rho$.

## What the full edge equation gives

The fillet closure does not say where the filling atoms come from. To find out, $V=-B\kappa_{ss}$ was solved numerically for one quarter of the symmetric shape. The edge was described by its tangent angle as a function of arc length, advanced by semi-implicit finite differences with the total area held fixed. The run starts from a fillet neck at $a=0.04R$. A coarser mesh with 12 instead of 20 points per initial fillet radius changes the time to reach $0.2R$ by about 3%. On that coarser mesh, starting at $0.05R$ changes it by about 2%. The time to reach $0.1R$ is less settled, because that neck is closer to the artificial start. Starting at $0.02R$ and allowing for mesh and time-step errors raises the first entry of the table from 28 to about 34, but the entry at $0.2R$ only from 18 to about 19. The exponent between these two necks, given below as 0.157, then becomes about 0.162.

| Quantity | $a=0.1R$ | $a=0.2R$ |
|---|---:|---:|
| simulated time / leading estimate | 28 | 18 |
| estimated width / simulated width, same time | 1.6 | 1.5 |
| tip radius / fillet radius | 2.0 | 1.7 |
| tip speed / $(8BR^3/a^6)$ | 0.038 | 0.061 |

The width ratio is the seventh root of the time ratio. The estimate is therefore useful for the width, within a factor of two at these necks, and poor for the time. The first correction lengthens the estimated time by about 21% at $a=0.1R$, which is small beside the factor of 28.

Much of the slowing comes from a blunt tip. Let $b$ be the simulated tip radius. Relative to the leading fillet radius $a^2/(2R)$, the table gives $b$ larger by $2.04/0.9=2.26$ at $a=0.1R$ and by $1.67/0.8=2.09$ at $0.2R$. If the speed scaled as $B/b^3$, these ratios would slow the neck by factors of about 12 and 9. The observed speeds are $0.44B/b^3$ and $0.56B/b^3$, which accounts for the remaining factor of about two.

The atoms come mainly from nearby edge when the neck is small. At $a=0.1R$, the largest edge current found farther than $a$ from the tip, measured along the edge, is 3% of the peak current. The nearby walls are hollowed out: the edge overhangs slightly, reaching an angle of 98° from the tangent at the tip, and the gap ahead narrows to 0.80 of its width at the bulge. At $0.2R$ the overhang has gone, and the corresponding current is 17% of the peak.

The simulated exponent is 0.157 between $0.1R$ and $0.2R$, and 0.155 between $0.2R$ and $0.3R$. Both values lie above $1/7$, whereas the geometric correction would put them below it. Over the first interval the simulated tip speed rises from 0.038 to 0.061 of the estimate, so it falls more slowly than $a^{-6}$. The decrease of $b$ relative to $a^2/(2R)$ and the increase of the coefficient of $B/b^3$ make comparable contributions to this rise; the leading estimate holds both fixed.

## A second closure: a bulb at the tip

Suppose that all the gap area swept by the neck collects in a round bulb of radius $b$, while the gap ahead remains open. Area conservation gives

$$
\pi b^2\simeq\frac{a^3}{3R}.
$$

If the tip speed is a constant times $B/b^3$, then $da/dt\propto BR^{3/2}a^{-9/2}$. Integration gives $a^{11/2}\propto BR^{3/2}t$, hence $a\propto t^{2/11}$, with exponent 0.182.

This requires a bulb much wider than the gap. The ratio of $b$ to the half-gap is

$$
\frac{\sqrt{a^3/(3\pi R)}}{a^2/(2R)}
=\frac{2}{\sqrt{3\pi}}\sqrt{\frac Ra}\approx0.65\sqrt{\frac Ra},
$$

which is 2.1 at $a=0.1R$ and 1.5 at $0.2R$. The simulated necks are not in this regime. Their tip radius grows roughly as $a^{1.9}$ between these two points, nearer to the fillet law $a^2$ than to the bulb law $a^{3/2}$. The simulated exponent near 0.16 is thus a value for this range of necks and confirms neither limiting law.

At much smaller necks a bulb might close the gap ahead and enclose a void. If this happened repeatedly, with each advance governed by the local gap width $a^2/R$ alone, dimensions would require a mean speed proportional to $B(R/a^2)^3$, and the one-seventh law would return on average. That sequence is a conjecture here; the run did not reach it.

## Worked example

Take $R=200$ nm, $T=300$ K, atomic spacing $d=0.29$ nm and $\beta=0.5$ eV/nm. Let the effective barrier for edge transport be $E=0.65$ eV, including the cost of creating a mobile edge atom, and let the attempt rate be $\nu=10^{13}$ s$^{-1}$. For a close-packed layer $\Omega=\sqrt3d^2/2=0.0728$ nm$^2$, and $k_BT=0.02585$ eV. Then

$$
D_ec_e=\nu d\,e^{-E/k_BT}=34.9\ \text{nm/s},
$$

$$
B=\frac{34.9\times0.0728^2\times0.5}{0.02585}
\approx3.58\ \text{nm}^4/\text{s}.
$$

The time unit is $R^4/B=4.47\times10^8$ s. For $a=20$ nm the leading estimate is $(0.1)^7/56$ of this, or 0.80 s; the simulation gives 23 s, or about 27 s when started from the smaller neck $0.02R$. For $a=40$ nm the two values are 102 s and $1.8\times10^3$ s, the latter being about half an hour. Doubling the neck takes so long because $2^7=128$ in the estimate.

## Real islands and the limits of the model

These parameters are rough values for monolayer islands on a close-packed metal surface near room temperature. The radius is deliberately large. A continuum fillet needs $\rho>d$, or $a>\sqrt{2Rd}=10.8$ nm here. For $R=20$ nm the same condition gives $a>3.4$ nm, already $0.17R$, and little of the small-neck regime remains. Real edges on such surfaces also have preferred directions, which breaks the assumption of isotropy. As a measure of this, a uniform tenfold change of stiffness at fixed mobility changes the estimated width at a given time by $10^{1/7}=1.39$; true anisotropy would also change the shape. An error of 0.05 eV in the barrier changes the time by a factor of 6.9 and the width by 1.32.

Three further effects can be sized at the fillet radii, 1.11 nm for $a=20$ nm and 5.0 nm for $a=40$ nm.

- **Sharp curvature.** The mobile-atom density at the neck is lowered by the factor $e^{-g}$, with $g=\Omega\beta/(\rho k_BT)$. The linear law replaces $1-e^{-g}$ by $g$. In the fillet estimate the flux is therefore reduced by the factor $(1-e^{-g})/g$, which is 0.57 at 20 nm and 0.87 at 40 nm. The simulated tip is about twice as blunt, so the reduction there is weaker.
- **Terrace transport.** With a rough barrier of 0.80 eV for creating and moving a terrace atom, the terrace conductance is $\nu(d^2/\Omega)e^{-0.80\,\text{eV}/k_BT}$. Dividing $D_ec_e$ by it gives a length of 83 nm. Over the distance $\rho$, terrace transport on one side of the edge is then about 1% and 6% of edge transport. Over the larger simulated tip radii the shares are about 3% and 10%, and transport on both sides would double them.
- **Thermal roughness.** Equipartition over the modes of a periodic edge of length $a$ gives a root-mean-square displacement $\sqrt{k_BTa/(12\beta)}$. This is 0.29 nm and 0.42 nm, compared with gaps of 2 nm and 8 nm.

Of the errors in the time that are sized here, the fillet closure gives the largest, with factors of 28 and 18. The tenfold change of stiffness gives a factor of 10, and the barrier error of 0.05 eV a factor of 6.9. The effect of true anisotropy on the shape is not sized.
